**Zero-point emission and vacuum absorption: numerical tests of the balance**

The program tests that a stationary passive body at temperature Tb in a field at Te loses the net power ∫₀^∞ (dω/2π) ħω 𝒯(ω)[n(ω,Tb) − n(ω,Te)], where n is the Bose occupation and 𝒯 the transmission shared by emission and absorption. For a nonreciprocal cluster of five dipoles, it asserts that far-field emission equals plane-wave absorption, and that absorption equals extinction minus scattering, to a relative 10⁻⁹. For two unlike oscillator chains joined at their ends, it asserts that the exact dynamics reproduces the opposite zero-point powers and the thermal net power within 1 %; the output shows ±0.0361 ħk/m, with a sum near 10⁻⁸. With a modulated link, it asserts that the power drawn from the drive agrees with the lowest-order pair-creation formula within 5 % and that both chains gain energy. For a 50 nm sphere with rough silicon-carbide-like parameters, it asserts mesh convergence, agreement of the dipole and Mie thermal powers within 5 %, and, for the dipole formula with constant damping, nearly linear growth of the zero-point integrand with energy between 1000 and 2000 meV. The output gives a net thermal power of 180 fW at 300 K in surroundings at 0 K, against an apparent zero-point emission of 7768 fW up to 200 meV, which vacuum absorption cancels.

## Numerical check

```python
"""
Result under test: a stationary passive body at temperature Tb in a field at Te
loses the net power
    P = int_0^inf dw/(2 pi) hbar w Tr(w) [n(w,Tb) - n(w,Te)],
because zero-point emission and vacuum absorption share one transmission Tr(w).
Symbols: A = bare polarizability matrix, G = free-field response matrix,
Xa = (X - X^dagger)/(2i), n = Bose occupation, w = angular frequency.
Part 1: nonreciprocal dipole cluster (Gaussian units, wavenumber 1).
Part 2: two joined oscillator chains, exact dynamics (hbar = mass = field spring = 1).
Part 3: the same chains with a modulated link (a body that is not stationary).
Part 4: polar-dielectric nanosphere with rough silicon-carbide-like parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.special import spherical_jn, spherical_yn


def rel(a, b):
    return abs(a - b) / abs(b)


# ---------- Part 1: dipole cluster ----------
rng = np.random.default_rng(4)
pos = np.array([[0, 0, 0], [1.1, 0.2, 0], [0.1, 1.3, 0.4],
                [-0.7, 0.3, 1.0], [0.6, -0.9, 0.8]], float)
nd = len(pos)
A = np.zeros((3 * nd, 3 * nd), complex)
loss_root = np.zeros_like(A)
for j in range(nd):
    M = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    R = 0.25 * (rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))
    s = slice(3 * j, 3 * j + 3)
    A[s, s] = 0.15 * (M + M.conj().T) + 1j * R @ R.conj().T
    loss_root[s, s] = R
G = np.zeros_like(A)
for i in range(nd):
    for j in range(nd):
        if i == j:
            block = 2j / 3 * np.eye(3)
        else:
            d = pos[i] - pos[j]
            r = np.linalg.norm(d)
            nn = np.outer(d, d) / r**2
            block = np.exp(1j * r) / r * ((np.eye(3) - nn)
                    + (1 / r**2 - 1j / r) * (3 * nn - np.eye(3)))
        G[3 * i:3 * i + 3, 3 * j:3 * j + 3] = block
# Plane waves: all directions, two polarizations, weighted by solid angle
mu, wmu = np.polynomial.legendre.leggauss(14)
waves = []
for m, wm in zip(mu, wmu):
    for phi in 2 * np.pi * np.arange(28) / 28:
        st = np.sqrt(1 - m * m)
        n_dir = np.array([st * np.cos(phi), st * np.sin(phi), m])
        e1 = np.array([m * np.cos(phi), m * np.sin(phi), -st])
        e2 = np.array([-np.sin(phi), np.cos(phi), 0])
        phase = np.exp(1j * pos @ n_dir)
        weight = np.sqrt(wm * 2 * np.pi / 28 / (4 * np.pi))
        for e in (e1, e2):
            waves.append(weight * np.outer(phase, e).ravel())
E0 = np.array(waves).T
Ga = (G - G.conj().T) / 2j
vac_error = np.max(abs(E0 @ E0.conj().T - Ga))
assert vac_error < 1e-10
system = np.eye(3 * nd) - A @ G
p_source = np.linalg.solve(system, loss_root)
emission = np.sum(abs(E0.conj().T @ p_source)**2)       # far-field quadrature
p_ind = np.linalg.solve(system, A @ E0)
E_loc = E0 + G @ p_ind
absorption = np.sum(E_loc.conj() * p_ind).imag          # work on the body
extinction = np.sum(E0.conj() * p_ind).imag
scattering = np.sum(abs(E0.conj().T @ p_ind)**2)        # far-field quadrature
nonrecip = np.linalg.norm(A - A.T) / np.linalg.norm(A)
assert nonrecip > 0.05
assert rel(emission, absorption) < 1e-9
assert rel(extinction - scattering, absorption) < 1e-9
print("CLUSTER of dipoles, one frequency, dimensionless")
print(f"number of dipoles: {nd}; nonreciprocity |A-A^T|/|A|: {nonrecip:.3f}")
print(f"vacuum extinction: {extinction:.6f}")
print(f"vacuum scattering: {scattering:.6f}")
print(f"vacuum absorption: {absorption:.6f}")
print(f"source emission:   {emission:.6f}")
print(f"transmission Tr = 4 x emission: {4 * emission:.6f}")

# ---------- Part 2: joined chains ----------
k_body, pin_body = 0.7, 0.5
k_field, pin_field = 1.0, 0.2
link = 0.3


def stiffness(n, k, pin):
    K = np.diag(np.full(n, pin**2 + 2 * k))
    K -= k * (np.eye(n, k=1) + np.eye(n, k=-1))
    K[0, 0] = pin**2 + k
    return K


def joined(n):
    K = np.zeros((2 * n, 2 * n))
    K[:n, :n] = stiffness(n, k_body, pin_body)
    K[n:, n:] = stiffness(n, k_field, pin_field)
    K[0, 0] += link
    K[n, n] += link
    K[0, n] -= link
    K[n, 0] -= link
    w2, U = np.linalg.eigh(K)
    return np.sqrt(w2), U


def end_response(w, k, pin):
    """Displacement of the free end of a half-infinite chain per unit force."""
    c = 1 - ((w + 1e-9j)**2 - pin**2) / (2 * k)
    root = np.sqrt(c * c - 1)
    lam = np.where(abs(c - root) < 1, c - root, c + root)
    return 1 / (k * (1 / lam - 1))


def coth_factor(w, T):
    return np.ones_like(w) if T == 0 else 1 / np.tanh(w / (2 * T))


def covariances(K, T):
    w2, V = np.linalg.eigh(K)
    w = np.sqrt(w2)
    f = coth_factor(w, T) / 2
    return (V * (f / w)) @ V.T, (V * (f * w)) @ V.T


def band_nodes(a, b, n=500):
    x, wx = np.polynomial.legendre.leggauss(n)
    th = np.pi * (x + 1) / 2
    return a + (b - a) * (1 - np.cos(th)) / 2, wx * np.pi / 4 * (b - a) * np.sin(th)


n_half = 300
T_hot = 0.5
low, high = pin_body, np.sqrt(pin_body**2 + 4 * k_body)
w_band, dw = band_nodes(low, high)
g_b = end_response(w_band, k_body, pin_body)
g_f = end_response(w_band, k_field, pin_field)
trans = 4 * link**2 * g_b.imag * g_f.imag / abs(1 + link * (g_b + g_f))**2
zp_formula = np.sum(dw * w_band / 2 * trans) / (2 * np.pi)
th_formula = np.sum(dw * w_band * trans / np.expm1(w_band / T_hot)) / (2 * np.pi)

K_b = stiffness(n_half, k_body, pin_body)
K_f = stiffness(n_half, k_field, pin_field)
cov_b0, cov_bT, cov_f0 = covariances(K_b, 0), covariances(K_b, T_hot), covariances(K_f, 0)
for T, cov in ((0, cov_b0), (T_hot, cov_bT)):            # fluctuation-dissipation
    fdt = np.sum(dw * g_b.imag * coth_factor(w_band, T)) / np.pi
    assert rel(fdt, cov[0][0, 0]) < 1e-3

w_all, U = joined(n_half)
times = np.linspace(200, 400, 801)
ct, sn = np.cos(np.outer(times, w_all)), np.sin(np.outer(times, w_all))
stretch = U[0] - U[n_half]
ux, uv = (ct * stretch) @ U.T, (sn * (stretch / w_all)) @ U.T
vx, vv = -(sn * (U[n_half] * w_all)) @ U.T, (ct * U[n_half]) @ U.T


def power_into_field(cov, part):
    xx, vvc = cov
    val = np.sum((ux[:, part] @ xx) * vx[:, part] + (uv[:, part] @ vvc) * vv[:, part], axis=1)
    return link * val.mean()


body, field = slice(0, n_half), slice(n_half, 2 * n_half)
P_b = power_into_field(cov_b0, body)
P_f = power_into_field(cov_f0, field)
P_hot = power_into_field(cov_bT, body) + P_f
# Tolerances: switch-on transients decay only as a power of time
assert rel(P_b, zp_formula) < 0.01
assert rel(-P_f, zp_formula) < 0.01
assert abs(P_b + P_f) < 0.01 * zp_formula
assert rel(P_hot, th_formula) < 0.01
print("CHAINS, power into field, units hbar*k/m (k = field spring)")
print(f"springs body, field, link: {k_body}, {k_field}, {link}")
print(f"pinning frequencies body, field: {pin_body}, {pin_field}")
print(f"oscillators per chain: {n_half}; time window: {times[0]:.0f} to {times[-1]:.0f}")
print(f"from body zero-point motion:  {P_b:+.6f}")
print(f"from field zero-point motion: {P_f:+.6f}")
print(f"formula for each magnitude:    {zp_formula:.6f}")
print(f"sum at zero temperature:      {P_b + P_f:+.1e}")
print(f"net, body at kT = {T_hot}, field at 0: {P_hot:.6f}; formula {th_formula:.6f}")

# ---------- Part 3: modulated link, starting in the joint ground state ----------
n_mod, depth, drive = 150, 0.1, 1.6
steps, first, last = 40, 20, 50
w_m, U_m = joined(n_mod)
K_parts = (stiffness(n_mod, k_body, pin_body), stiffness(n_mod, k_field, pin_field))
dt = 2 * np.pi / drive / steps
cosw, sinw = np.cos(w_m * dt)[:, None], np.sin(w_m * dt)[:, None]
wc = w_m[:, None]
s_over_w, s_times_w = sinw / wc, sinw * wc
Q = np.diag(1 / np.sqrt(2 * w_m)).astype(complex)
P = np.diag(-1j * np.sqrt(w_m / 2))
ev = U_m[0] - U_m[n_mod]


def energies():
    out = [0.5 * np.sum(abs(P)**2 + wc**2 * abs(Q)**2)]
    for part, K in zip((slice(0, n_mod), slice(n_mod, 2 * n_mod)), K_parts):
        X, V = U_m[part] @ Q, U_m[part] @ P
        out.append(0.5 * (np.sum(abs(V)**2) + np.sum(X.conj() * (K @ X)).real))
    return np.array(out)


for step in range(last * steps):
    if step == first * steps:
        e_first = energies()
    kick = dt * depth * link * np.cos(drive * (step + 0.5) * dt)
    P -= np.outer(kick * ev, ev @ Q)
    Q, P = cosw * Q + s_over_w * P, cosw * P - s_times_w * Q
rates = (energies() - e_first) / ((last - first) * steps * dt)
npts = 20000
span = drive - 2 * pin_field
w_pair = pin_field + (np.arange(npts) + 0.5) * span / npts


def stretch_loss(w):
    g = end_response(w, k_body, pin_body) + end_response(w, k_field, pin_field)
    return (g / (1 + link * g)).imag


pair_int = np.sum(stretch_loss(w_pair) * stretch_loss(drive - w_pair)) * span / npts
pair_rate = 8 * drive * (depth * link / 4)**2 * pair_int / (2 * np.pi)
assert rel(rates[0], pair_rate) < 0.05      # formula is lowest order in the depth
assert rates[1] > 0 and rates[2] > 0
print(f"MODULATED link: depth {depth}, drive frequency {drive}, same units")
print(f"total power absorbed from drive: {rates[0]:.4e}; pair formula {pair_rate:.4e}")
print(f"gain of body: {rates[1]:.4e}; gain of field: {rates[2]:.4e}")

# ---------- Part 4: nanosphere ----------
radius = 50e-9
eps_inf, E_TO, E_LO, damping = 6.7, 98.0, 120.0, 0.6    # rough values, meV
T_body, T_env = 300.0, 77.0
heat_cap = 2e6                                        # rough, J/(m^3 K)
meV = 1e-3 * const.e


def panels(cut, width, order=8):
    x, wx = np.polynomial.legendre.leggauss(order)
    left = np.arange(int(round(cut / width))) * width
    return (left[:, None] + width * (x + 1) / 2).ravel(), np.tile(wx * width / 2, len(left))


def permittivity(E, to=E_TO, lo=E_LO, gam=damping):
    return eps_inf * (1 + (lo**2 - to**2) / (to**2 - E**2 - 1j * gam * E))


def dipole_parts(E, **kw):
    """Transmission from emission, and vacuum extinction and scattering parts."""
    eps = permittivity(E, **kw)
    bare = radius**3 * (eps - 1) / (eps + 2)
    g = 2 / 3 * (E * meV / (const.hbar * const.c))**3
    dressed = bare / (1 - 1j * g * bare)
    emit = 12 * g * bare.imag / abs(1 - 1j * g * bare)**2
    return emit, 12 * g * dressed.imag, 12 * g**2 * abs(dressed)**2


def mie_transmission(E, lmax=3):
    x = E * meV / (const.hbar * const.c) * radius
    m = np.sqrt(permittivity(E))
    z = m * x
    total = np.zeros_like(x)
    for l in range(1, lmax + 1):
        jz = spherical_jn(l, z)
        pz, dpz = z * jz, jz + z * spherical_jn(l, z, derivative=True)
        jx, yx = spherical_jn(l, x), spherical_yn(l, x)
        px, dpx = x * jx, jx + x * spherical_jn(l, x, derivative=True)
        qx, dqx = x * yx, yx + x * spherical_yn(l, x, derivative=True)
        for a, b in ((m, 1), (1, m)):
            num = a * pz * dpx - b * px * dpz
            den = a * pz * dqx - b * qx * dpz
            total += 4 * (2 * l + 1) * (num * den.conj()).imag / abs(num + 1j * den)**2
    return total


def power_fW(E, dE, tr, occupation):
    return np.sum(dE * E * tr * occupation) * meV**2 / (2 * np.pi * const.hbar) * 1e15


def bose(E, T):
    return 1 / np.expm1(E * meV / (const.k * T))


def integrand_slope(E_low):
    """Logarithmic slope of the zero-point integrand between E_low and 2 E_low."""
    pair = np.array([E_low, 2 * E_low])
    values = pair * dipole_parts(pair)[0]
    return np.log2(values[1] / values[0])


E, dE = panels(500, 0.5)
emit, ext, sca = dipole_parts(E)
P_th = power_fW(E, dE, emit, bose(E, T_body))
E2, dE2 = panels(500, 0.25)
P_fine = power_fW(E2, dE2, dipole_parts(E2)[0], bose(E2, T_body))
assert rel(P_th, P_fine) < 1e-5
P_mie = power_fW(E, dE, mie_transmission(E), bose(E, T_body))
assert rel(P_mie, P_th) < 0.05
P_back = power_fW(E, dE, emit, bose(E, T_env))
P_damp = power_fW(E, dE, dipole_parts(E, gam=2 * damping)[0], bose(E, T_body))
P_shift = power_fW(E, dE, dipole_parts(E, to=1.01 * E_TO, lo=1.01 * E_LO)[0], bose(E, T_body))
zp = {}
for cut in (200, 1000):
    Ec, dEc = panels(cut, 0.5)
    zp[cut] = [power_fW(Ec, dEc, part, 0.5) for part in dipole_parts(Ec)]
    assert rel(zp[cut][1] - zp[cut][2], zp[cut][0]) < 1e-9
    zp[cut].append(power_fW(Ec, dEc, mie_transmission(Ec), 0.5))
# Dipole formula, constant damping: growth is nearly linear well above the phonon,
# until radiation reaction ends it at still higher energies
slope_near, slope_far = integrand_slope(500.0), integrand_slope(1000.0)
assert abs(slope_far - 1) < 0.1
assert abs(slope_far - 1) < abs(slope_near - 1)
E_peak = E[np.argmax(emit)]
cool_time = heat_cap * 4 / 3 * np.pi * radius**3 * T_body / (P_th * 1e-15)
print("SPHERE, rough silicon-carbide-like parameters")
print(f"radius: {radius * 1e9:.0f} nm; eps_inf: {eps_inf}; body temperature: {T_body:.0f} K")
print(f"TO, LO, damping: {E_TO}, {E_LO}, {damping} meV")
print(f"transmission peak: {emit.max():.3e} at {E_peak:.1f} meV")
print(f"Bose occupation at peak, {T_body:.0f} K: {bose(E_peak, T_body):.5f}")
print(f"net thermal power, surroundings at 0 K: {P_th:.2f} fW = {P_th * 1e-15:.3e} W")
print(f"mesh halving, relative shift: {rel(P_th, P_fine):.1e}")
for cut, (em, ex, sc, mie) in zp.items():
    print(f"zero-point, cutoff {cut} meV: apparent emission {em:.1f} fW")
    print(f"  dipole formula: vacuum extinction {ex:.1f} fW, scattering {sc:.3f} fW")
    print(f"  apparent emission by full Mie series {mie:.1f} fW")
print(f"apparent zero-point / thermal, cutoff 200 meV: {zp[200][0] / P_th:.1f}")
print("log slope of zero-point integrand, dipole formula:")
print(f"  500-1000 meV: {slope_near:.3f}; 1000-2000 meV: {slope_far:.3f}")
print("Change of thermal power for selected variations:")
print(f"  full Mie series: {100 * (P_mie / P_th - 1):+.2f} %")
print(f"  damping doubled: {100 * (P_damp / P_th - 1):+.2f} %")
print(f"  TO and LO energies both up 1 %: {100 * (P_shift / P_th - 1):+.2f} %")
print(f"  surroundings at {T_env:.0f} K: {-100 * P_back / P_th:+.4f} %")
print(f"heat capacity: {heat_cap * 1e-6:.1f} J/(cm3 K); initial cooling time scale C*T/P: {cool_time:.2f} s")
print("success")
```

It prints:

```
CLUSTER of dipoles, one frequency, dimensionless
number of dipoles: 5; nonreciprocity |A-A^T|/|A|: 1.150
vacuum extinction: 2.407996
vacuum scattering: 1.367171
vacuum absorption: 1.040825
source emission:   1.040825
transmission Tr = 4 x emission: 4.163299
CHAINS, power into field, units hbar*k/m (k = field spring)
springs body, field, link: 0.7, 1.0, 0.3
pinning frequencies body, field: 0.5, 0.2
oscillators per chain: 300; time window: 200 to 400
from body zero-point motion:  +0.036118
from field zero-point motion: -0.036118
formula for each magnitude:    0.036117
sum at zero temperature:      +7.6e-09
net, body at kT = 0.5, field at 0: 0.014430; formula 0.014429
MODULATED link: depth 0.1, drive frequency 1.6, same units
total power absorbed from drive: 4.6514e-04; pair formula 4.6407e-04
gain of body: 2.6068e-04; gain of field: 2.0445e-04
SPHERE, rough silicon-carbide-like parameters
radius: 50 nm; eps_inf: 6.7; body temperature: 300 K
TO, LO, damping: 98.0, 120.0, 0.6 meV
transmission peak: 3.656e-03 at 115.3 meV
Bose occupation at peak, 300 K: 0.01170
net thermal power, surroundings at 0 K: 179.98 fW = 1.800e-13 W
mesh halving, relative shift: 4.9e-08
zero-point, cutoff 200 meV: apparent emission 7768.1 fW
  dipole formula: vacuum extinction 7773.4 fW, scattering 5.241 fW
  apparent emission by full Mie series 7775.6 fW
zero-point, cutoff 1000 meV: apparent emission 8791.5 fW
  dipole formula: vacuum extinction 1468089.7 fW, scattering 1459298.213 fW
  apparent emission by full Mie series 8857.7 fW
apparent zero-point / thermal, cutoff 200 meV: 43.2
log slope of zero-point integrand, dipole formula:
  500-1000 meV: 0.881; 1000-2000 meV: 0.966
Change of thermal power for selected variations:
  full Mie series: +0.14 %
  damping doubled: -0.42 %
  TO and LO energies both up 1 %: +0.47 %
  surroundings at 77 K: -0.0004 %
heat capacity: 2.0 J/(cm3 K); initial cooling time scale C*T/P: 1.75 s
success
```
